# Why Minority Fe States Decay Faster in MgO(001) at Zero Parallel Wavevector: a numerical check

```python
"""
Result under test: at zero parallel wavevector, gap states induced in MgO(001)
by a ferromagnet decay at a rate fixed by symmetry. Delta-1 states (s, pz) decay
slowly, Delta-5 states (px, py) quickly. A spin whose metal has no Delta-1 band
at the Fermi level therefore has only the short tail.

Symbols: D layer spacing; E energy from the MgO valence top; kd = kappa*D, where
the amplitude falls as exp(-kappa*z); T Mg s-O p hopping; SIG, PI O-O p hoppings;
TSS Mg-Mg s hopping; q = (parallel wavevector along x)*D.
Parameters are round model values in the rough regime of Fe/MgO.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eig

D, GAP, EF = 2.1, 7.8, 4.0                 # angstrom, eV, eV
T, SIG, PI, TSS = 1.5, 0.5, -0.05, -0.25   # eV
MGP, SIGX, PIX = 14.0, 2.0, -0.5           # optional Mg p level and Mg-O pp hoppings
T1, T5 = -1.5, 0.75                        # metal hoppings along the normal, eV
V1, V5 = 1.5, 0.8                          # metal-oxygen couplings, eV
EXCH = 2.2                                 # exchange splitting, eV
MAJ = (EF + 2.0, EF - 1.2)                 # centres of metal Delta-1, Delta-5 bands
MINO = (MAJ[0] + EXCH, MAJ[1] + EXCH)

BASE = [("Mg", "s"), ("O", "x"), ("O", "y"), ("O", "z")]
EXTENDED = BASE + [("Mg", "x"), ("Mg", "y"), ("Mg", "z")]
AXIS = {"x": 0, "y": 1, "z": 2}
NEIGHBOURS = [np.array(r) for r in itertools.product((-1, 0, 1), repeat=3)
              if sum(abs(c) for c in r) in (1, 2)]


def hopping(a, b, r):
    """Two-centre element between orbital a at the origin and b at r."""
    near = int(np.dot(r, r)) == 1
    if near == (a[0] == b[0]):             # near: unlike atoms; far: like atoms
        return 0.0
    u = r / np.sqrt(np.dot(r, r))
    if a[1] == "s" and b[1] == "s":
        return TSS
    if a[1] == "s":
        return T * u[AXIS[b[1]]] if near else 0.0
    if b[1] == "s":
        return -T * u[AXIS[a[1]]] if near else 0.0
    if not near and a[0] == "Mg":
        return 0.0
    s, p = (SIGX, PIX) if near else (SIG, PI)
    i, j = AXIS[a[1]], AXIS[b[1]]
    return u[i] * u[j] * (s - p) + (p if i == j else 0.0)


def layer_blocks(qx=0.0, qy=0.0, orbitals=BASE):
    """In-layer block and coupling to the next layer."""
    n = len(orbitals)
    h = np.zeros((2, n, n), complex)
    for i, a in enumerate(orbitals):
        for j, b in enumerate(orbitals):
            for r in NEIGHBOURS:
                if r[2] >= 0:
                    phase = np.exp(1j * (qx * r[0] + qy * r[1]))
                    h[r[2], i, j] += hopping(a, b, r) * phase
        if a == ("Mg", "s"):
            h[0, i, i] += GAP - 12 * TSS
        elif a[0] == "O":
            h[0, i, i] += -(4 * SIG + 8 * PI)
            if n > 4:                      # keep the valence top at zero
                h[0, i, i] += (2 * SIGX + 4 * PIX) ** 2 / MGP
        else:
            h[0, i, i] += MGP
    return h[0], h[1]


def bulk(h0, h1, kz):
    m = h1 * np.exp(1j * kz)
    return h0 + m + m.conj().T


def evanescent(E, q=0.0, orbitals=BASE):
    """All decaying solutions: list of (kd, weight on s and pz orbitals)."""
    h0, h1 = layer_blocks(q, 0.0, orbitals)
    n = len(h0)
    one, zero = np.eye(n), np.zeros((n, n))
    left = np.block([[zero, one], [-h1.conj().T, E * one - h0]])
    right = np.block([[one, zero], [zero, h1]])
    lam, vec = eig(left, right)
    sel = np.array([o[1] in "sz" for o in orbitals])
    out = []
    for z, v in zip(lam, vec.T):
        if abs(z) < 1 - 1e-9:
            w = abs(v[:n]) ** 2
            out.append((-np.log(abs(z)), w[sel].sum() / w.sum()))
    return out


def slowest_by_symmetry(E, orbitals=BASE):
    sol = evanescent(E, 0.0, orbitals)
    assert all(min(w, 1 - w) < 1e-8 for _, w in sol)   # no symmetry mixing
    return (min(k for k, w in sol if w > 0.5),
            min(k for k, w in sol if w < 0.5))


A, B, C = 8 * abs(TSS), 4 * (SIG + PI), 2 * (SIG + 3 * PI)


def kd1_formula(E):
    p, q = GAP - E, E
    a, b = 4 * T**2 - A * B, 8 * T**2 + A * q + B * p
    return np.arccosh(1 + (-b + np.sqrt(b * b + 4 * a * p * q)) / (2 * a))


def kd5_formula(E):
    return np.arccosh(1 + E / C)


# The model is an insulator with the stated gap everywhere in the zone.
valence, conduction = [], []
mesh = np.linspace(-np.pi, np.pi, 9)
for qx in mesh:
    for qy in mesh:
        h0, h1 = layer_blocks(qx, qy)
        for kz in mesh:
            ev = np.linalg.eigvalsh(bulk(h0, h1, kz))
            valence.append(ev[2])
            conduction.append(ev[3])
assert abs(max(valence)) < 1e-9 and abs(min(conduction) - GAP) < 1e-9

# Conduction mass: curvature of computed bands against the formula.
h0, h1 = layer_blocks()
step = 0.01
curv = (np.linalg.eigvalsh(bulk(h0, h1, step))[3] - GAP) / step**2
unit = const.hbar**2 / (2 * const.m_e) / const.e * 1e20    # eV angstrom^2
mass = unit / (D**2 * curv)
mass_formula = unit / (D**2 * (A / 2 + 4 * T**2 / GAP))
assert abs(mass / mass_formula - 1) < 1e-3                 # finite step error

# Complex bands against closed formulas, and their order through the gap.
for E in np.linspace(0.1, GAP - 0.1, 25):
    n1, n5 = slowest_by_symmetry(E)
    assert abs(n1 - kd1_formula(E)) < 1e-7
    assert abs(n5 - kd5_formula(E)) < 1e-7
    assert n1 < n5
kd1, kd5 = slowest_by_symmetry(EF)


def surface_green(E, centre, t):
    w = E - centre
    root = np.sqrt(complex(w * w - 4 * t * t))
    if abs(w) > 2 * abs(t):
        root *= np.sign(w)
    return (w - root) / (2 * t * t)


def interface(tilt=0.0):
    """Rows: metal Delta-1, xz, yz; columns: Mg s, O px, py, pz."""
    v = np.zeros((3, 4))
    v[0, 3], v[1, 1], v[2, 2], v[1, 3] = V1, V5, V5, tilt
    return v


def stack(n, q=0.0):
    h0, h1 = layer_blocks(q)
    return (np.kron(np.eye(n), h0) + np.kron(np.eye(n, k=1), h1)
            + np.kron(np.eye(n, k=-1), h1.conj().T))


def gap_density(centres, q=0.0, tilt=0.0, n=24):
    """Metal-induced density of states at EF in each MgO layer."""
    g = np.diag([surface_green(EF, centres[0], T1)]
                + 2 * [surface_green(EF, centres[1], T5)])
    v = interface(tilt)
    sigma = v.T @ g @ v
    gamma = 1j * (sigma - sigma.conj().T)
    m = EF * np.eye(4 * n) - stack(n, q)
    m[:4, :4] -= sigma
    col = np.linalg.solve(m, np.eye(4 * n)[:, :4])
    dens = np.einsum("ia,ab,ib->i", col, gamma, col.conj()).real / (2 * np.pi)
    return dens.reshape(n, 4).sum(axis=1)


def tail_rate(dens, i=8):
    return 0.5 * np.log(dens[i] / dens[i + 1])


maj, mino = gap_density(MAJ), gap_density(MINO)
assert abs(tail_rate(maj) - kd1) < 2e-3
assert abs(tail_rate(mino, 5) - kd5) < 2e-3
# Causal controls: exchange only the position of the Delta-1 band.
restored = gap_density((MAJ[0], MINO[1]))
removed = gap_density((MINO[0], MAJ[1]))
assert abs(tail_rate(restored) - kd1) < 2e-3
assert abs(tail_rate(removed, 5) - kd5) < 2e-3


def eigenstate_test(centres, metal=120, n=12):
    """Diagonalize a finite stack; check each tail near EF at its own energy."""
    size = 3 * metal
    h = np.zeros((size + 4 * n, size + 4 * n))
    h[:size, :size] = np.kron(np.eye(metal), np.diag(
        [centres[0], centres[1], centres[1]]))
    h[:size, :size] += np.kron(np.eye(metal, k=1) + np.eye(metal, k=-1),
                               np.diag([T1, T5, T5]))
    h[size:, size:] = stack(n).real
    h[size - 3:size, size:size + 4] = interface()
    h[size:size + 4, size - 3:size] = interface().T
    energy, vec = np.linalg.eigh(h)
    count = [0, 0]
    for e, v in zip(energy, vec.T):
        if abs(e - EF) < 0.25:
            is1 = (v[:size:3] ** 2).sum() > 0.5
            prob = (v[size:].reshape(n, 4) ** 2).sum(axis=1)
            want = kd1_formula(e) if is1 else kd5_formula(e)
            assert abs(tail_rate(prob, 5) - want) < 0.01   # second root remains
            count[0 if is1 else 1] += 1
    return count


count_maj, count_min = eigenstate_test(MAJ), eigenstate_test(MINO)
assert count_maj[0] > 0 and count_maj[1] > 0
assert count_min[0] == 0 and count_min[1] > 0

# Finite parallel wavevector: slow minority tail with quadratic weight.
small = [gap_density(MINO, q)[6] - mino[6] for q in (0.01, 0.02)]
assert abs(small[1] / small[0] - 4) < 0.05
KPAR = 0.05                                                # 1/angstrom
off = gap_density(MINO, KPAR * D)
kd_off = min(k for k, _ in evanescent(EF, KPAR * D))
assert abs(tail_rate(off) - kd_off) < 0.01
# Tilted interface bond: slow tail although the wavevector is zero.
TILT = 0.05
tilted = gap_density(MINO, 0.0, TILT)
assert abs(tail_rate(tilted) - kd1) < 0.01

# Omitted Mg p orbitals.
hx0, hx1 = layer_blocks(0.0, 0.0, EXTENDED)
assert abs(np.linalg.eigvalsh(bulk(hx0, hx1, 0.0))[2]) < 1e-9
x1, x5 = slowest_by_symmetry(EF, EXTENDED)
assert x1 < x5

kT = const.k * 300 / const.e
bottom = MINO[0] - 2 * abs(T1) - EF
XI = 0.05                                                  # rough, eV
admix = (XI / EXCH) ** 2
cross = np.log(1 / admix) / (2 * (kd5 - kd1))

print(f"Layer spacing {D} angstrom; gap {GAP} eV; EF above valence top {EF} eV")
print(f"MgO hoppings t, sigma, pi, tau: {T}, {SIG}, {PI}, {TSS} eV")
print(f"Formula constants A, B, C: {A:.2f}, {B:.2f}, {C:.2f} eV")
print(f"Conduction mass, computed and formula: {mass:.4f}, {mass_formula:.4f} m_e")
print(f"Metal hoppings D1, D5: {T1}, {T5} eV; exchange splitting {EXCH} eV")
print(f"Metal-oxygen couplings D1, D5: {V1}, {V5} eV")
for name, c in (("Majority", MAJ), ("Minority", MINO)):
    r = [c[0] - EF - 2 * abs(T1), c[0] - EF + 2 * abs(T1),
         c[1] - EF - 2 * abs(T5), c[1] - EF + 2 * abs(T5)]
    print(f"{name} bands from EF: D1 {r[0]:.2f} to {r[1]:.2f} eV,"
          f" D5 {r[2]:.2f} to {r[3]:.2f} eV")
print("u = cosh(kappa d) - 1 at EF: "
      f"D1 {np.cosh(kd1) - 1:.4f}, D5 {np.cosh(kd5) - 1:.4f}")
print(f"kappa*d at EF: D1 {kd1:.4f}, D5 {kd5:.4f}")
print(f"kappa at EF: D1 {kd1 / D:.4f}, D5 {kd5 / D:.4f} 1/angstrom")
L1, L5 = D / (2 * kd1), D / (2 * kd5)
print(f"Density depth 1/(2 kappa): D1 {L1:.3f}, D5 {L5:.3f} angstrom")
print(f"The same depths: D1 {L1 / 10:.4f}, D5 {L5 / 10:.4f} nm")
print(f"Density factor per layer: D1 {np.exp(-2 * kd1):.4f},"
      f" D5 {np.exp(-2 * kd5):.5f}")
for E in (1.0, 2.0, 6.0, 7.0):
    a, b = slowest_by_symmetry(E)
    print(f"kappa at E = {E} eV: D1 {a / D:.4f}, D5 {b / D:.4f} 1/angstrom")
print("Gap density of states at EF, 1/eV per surface cell and spin:")
for i in range(6):
    print(f"  layer {i + 1}: majority {maj[i]:.3e}, minority {mino[i]:.3e},"
          f" ratio {maj[i] / mino[i]:.3e}")
print(f"Tail kappa*d: majority {tail_rate(maj):.4f},"
      f" minority {tail_rate(mino, 5):.4f}")
print(f"Minority with D1 band restored: kappa*d {tail_rate(restored):.4f}")
print(f"Majority with D1 band removed: kappa*d {tail_rate(removed, 5):.4f}")
print(f"Stack eigenstates within 0.25 eV of EF, D1 and D5: majority "
      f"{count_maj[0]}, {count_maj[1]}; minority {count_min[0]}, {count_min[1]}")
print(f"Small-wavevector weight ratio on doubling k: {small[1] / small[0]:.4f}")
print(f"Minority at k = {KPAR} 1/angstrom: slow kappa {kd_off / D:.4f} 1/angstrom")
print(f"  layer 3 density {off[2]:.3e}, layer 6 density {off[5]:.3e} 1/eV")
print(f"Minority with interface tilt coupling {TILT} eV:")
print(f"  layer 3 density {tilted[2]:.3e}, layer 6 density {tilted[5]:.3e} 1/eV")
for shift in (-0.5, 0.5):
    a, b = slowest_by_symmetry(EF + shift)
    print(f"Line-up shift {shift:+.1f} eV: kappa D1 {a / D:.4f},"
          f" D5 {b / D:.4f} 1/angstrom")
print(f"Mg p test: level {MGP} eV, pp hoppings {SIGX}, {PIX} eV")
print(f"  kappa with Mg p: D1 {x1 / D:.4f}, D5 {x5 / D:.4f} 1/angstrom")
print(f"Minority D1 bottom {bottom:.2f} eV above EF;"
      f" Boltzmann factor at 300 K {np.exp(-bottom / kT):.2e}")
print(f"Spin-orbit estimate: xi {XI} eV (rough), (xi/exchange)^2 {admix:.2e}")
print(f"  such a slow admixture overtakes the D5 tail after {cross:.1f} layers")
print("PASS")
```

Printed output:

```
Layer spacing 2.1 angstrom; gap 7.8 eV; EF above valence top 4.0 eV
MgO hoppings t, sigma, pi, tau: 1.5, 0.5, -0.05, -0.25 eV
Formula constants A, B, C: 2.00, 1.80, 0.70 eV
Conduction mass, computed and formula: 0.4011, 0.4011 m_e
Metal hoppings D1, D5: -1.5, 0.75 eV; exchange splitting 2.2 eV
Metal-oxygen couplings D1, D5: 1.5, 0.8 eV
Majority bands from EF: D1 -1.00 to 5.00 eV, D5 -2.70 to 0.30 eV
Minority bands from EF: D1 1.20 to 7.20 eV, D5 -0.50 to 2.50 eV
u = cosh(kappa d) - 1 at EF: D1 0.4321, D5 5.7143
kappa*d at EF: D1 0.8991, D5 2.5918
kappa at EF: D1 0.4281, D5 1.2342 1/angstrom
Density depth 1/(2 kappa): D1 1.168, D5 0.405 angstrom
The same depths: D1 0.1168, D5 0.0405 nm
Density factor per layer: D1 0.1656, D5 0.00561
kappa at E = 1.0 eV: D1 0.2992, D5 0.7310 1/angstrom
kappa at E = 2.0 eV: D1 0.3815, D5 0.9647 1/angstrom
kappa at E = 6.0 eV: D1 0.3655, D5 1.4044 1/angstrom
kappa at E = 7.0 eV: D1 0.2685, D5 1.4709 1/angstrom
Gap density of states at EF, 1/eV per surface cell and spin:
  layer 1: majority 2.713e-02, minority 1.452e-02, ratio 1.869e+00
  layer 2: majority 7.103e-04, minority 8.142e-05, ratio 8.725e+00
  layer 3: majority 9.446e-05, minority 4.566e-07, ratio 2.069e+02
  layer 4: majority 1.552e-05, minority 2.560e-09, ratio 6.060e+03
  layer 5: majority 2.568e-06, minority 1.436e-11, ratio 1.788e+05
  layer 6: majority 4.253e-07, minority 8.052e-14, ratio 5.282e+06
Tail kappa*d: majority 0.8991, minority 2.5918
Minority with D1 band restored: kappa*d 0.8991
Majority with D1 band removed: kappa*d 2.5918
Stack eigenstates within 0.25 eV of EF, D1 and D5: majority 9, 50; minority 0, 36
Small-wavevector weight ratio on doubling k: 3.9927
Minority at k = 0.05 1/angstrom: slow kappa 0.4309 1/angstrom
  layer 3 density 1.167e-06, layer 6 density 3.546e-09 1/eV
Minority with interface tilt coupling 0.05 eV:
  layer 3 density 6.428e-07, layer 6 density 8.448e-10 1/eV
Line-up shift -0.5 eV: kappa D1 0.4268, D5 1.1799 1/angstrom
Line-up shift +0.5 eV: kappa D1 0.4232, D5 1.2828 1/angstrom
Mg p test: level 14.0 eV, pp hoppings 2.0, -0.5 eV
  kappa with Mg p: D1 0.4727, D5 1.2747 1/angstrom
Minority D1 bottom 1.20 eV above EF; Boltzmann factor at 300 K 6.93e-21
Spin-orbit estimate: xi 0.05 eV (rough), (xi/exchange)^2 5.17e-04
  such a slow admixture overtakes the D5 tail after 2.2 layers
PASS
```
